# Why the second-harmonic minimum need not mark flat band: a numerical check

```python
# Result under test: the minimum of second-harmonic (SH) intensity |a + F(V)|^2
# versus gate bias V can be displaced from flat band (V = 0 here).  For small |a|
#   V_min = -(1 + C_s/C_ox) Re[a (1 - i K L_D)].
# a   : field-independent amplitude / third-order coefficient (volt, complex)
# F   : integral of E(z) exp(iKz) dz over the silicon (volt, complex)
# K   : 2 k_z(pump) + k_z(SH) in silicon (1/nm), L_D : Debye length (nm)
# C_s : eps_s/L_D, C_ox : gate-dielectric capacitance per area
# psi : surface potential (V).  Lengths in nm, densities in nm^-3,
# charge in elementary charges, potentials and kT/q in volts.
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

# ---------- rough typical inputs ----------
T = 300.0
kT = sc.k * T / sc.e
eps0 = sc.epsilon_0 / sc.e * 1e-9            # e/(V nm)
k_si, k_il, k_hk = 11.7, 3.9, 20.0
t_il, t_hk = 0.8, 4.0
eps = k_si * eps0
c_ox = eps0 / (t_il / k_il + t_hk / k_hk)    # e/(V nm^2)
eot = 3.9 * eps0 / c_ox
N_A = 1e17 * 1e-21
n_dark = (1e10 * 1e-21) ** 2 / N_A
lam, theta = 800.0, np.pi / 4
n1, n2 = 3.69 + 0.0065j, 5.57 + 0.387j
kz1 = 2 * np.pi / lam * np.sqrt(n1**2 - np.sin(theta)**2)
kz2 = 4 * np.pi / lam * np.sqrt(n2**2 - np.sin(theta)**2)
K = 2 * kz1 + kz2
a_main = 0.05 * np.exp(1j * np.deg2rad(210))
a_four = 0.015                               # cos(4 phi) part of a


def surface_field(psi, p, n, kt):
    u = psi / kt
    s = p * (np.expm1(-u) + u) + n * (np.expm1(u) - u)
    return np.sign(psi) * np.sqrt(2 * kt / eps * s)


def response(p, n, kt, psi_hi, psi_lo=-0.25, points=2500):
    """F as a function of surface potential, from its differential equation."""
    debye = np.sqrt(eps * kt / (p + n))
    f0 = 1 / (1 - 1j * K * debye)

    def rhs(psi, F):
        return 1 + 1j * K * F / surface_field(psi, p, n, kt)

    parts = []
    for end in (psi_lo, psi_hi):
        grid = np.linspace(0, end, points)[1:]
        start = np.sign(end) * 1e-6
        sol = solve_ivp(rhs, (start, end), [f0 * start], method="DOP853",
                        t_eval=grid, rtol=1e-10, atol=1e-14)
        assert sol.success
        parts.append((grid, sol.y[0]))
    psi = np.concatenate([parts[0][0][::-1], [0.0], parts[1][0]])
    F = np.concatenate([parts[0][1][::-1], [0.0], parts[1][1]])
    V = psi + eps * surface_field(psi, p, n, kt) / c_ox
    return SimpleNamespace(psi=psi, F=F, V=V, F_psi=CubicSpline(psi, F),
                           F_V=CubicSpline(V, F), p=p, n=n, kt=kt)


def find_minimum(m, a):
    """Lowest intensity in the bias window: psi, V, intensity/|a|^2."""
    k = int(np.argmin(abs(a + m.F) ** 2))
    assert 0 < k < len(m.psi) - 1
    r = minimize_scalar(lambda s: abs(a + m.F_psi(s)) ** 2 / abs(a) ** 2,
                        bounds=(m.psi[k - 1], m.psi[k + 1]),
                        method="bounded", options={"xatol": 1e-10})
    v = r.x + eps * surface_field(r.x, m.p, m.n, m.kt) / c_ox
    return r.x, v, r.fun


# ---------- independent road: finite-difference Poisson equation ----------
h = 0.05
z = np.arange(0, 300 + h / 2, h)


def poisson_direct(V):
    """Field profile E(z) and F by direct quadrature, at gate bias V."""
    gam = c_ox / eps
    psi = np.zeros_like(z)
    for _ in range(200):
        ep, en = N_A * np.exp(-psi / kT), n_dark * np.exp(psi / kT)
        curv = (N_A - n_dark + en - ep) / eps
        dcurv = (en + ep) / eps / kT
        res = np.zeros_like(z)
        res[1:-1] = (psi[:-2] - 2 * psi[1:-1] + psi[2:]) / h**2 - curv[1:-1]
        res[0] = (2 * psi[1] - 2 * psi[0]
                  + 2 * h * gam * (V - psi[0])) / h**2 - curv[0]
        res[-1] = psi[-1]
        ab = np.zeros((3, len(z)))
        ab[0, 1:] = 1 / h**2
        ab[0, 1] = 2 / h**2
        ab[1] = -2 / h**2 - dcurv
        ab[1, 0] -= 2 * gam / h
        ab[1, -1] = 1
        ab[2, :-1] = 1 / h**2
        ab[2, -2] = 0
        step = solve_banded((1, 1), ab, -res)
        psi += np.clip(step, -0.05, 0.05)
        if np.max(abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    E = -np.gradient(psi, h)
    E[0] = gam * (V - psi[0])
    return E, np.trapezoid(E * np.exp(1j * K * z), dx=h) \
        if hasattr(np, "trapezoid") else np.trapz(E * np.exp(1j * K * z), dx=h)


def direct_intensity(V, a):
    return abs(a + poisson_direct(V)[1]) ** 2


dark = response(N_A, n_dark, kT, 0.8)
L_D = np.sqrt(eps * kT / (N_A + n_dark))
f = 1 / (1 - 1j * K * L_D)
cap = 1 + eps / L_D / c_ox

# Test: F from the potential equation against Poisson plus quadrature
worst_F = 0.0
for V in (-0.3, -0.05, 0.1, 0.3, 0.5):
    Fd = poisson_direct(V)[1]
    worst_F = max(worst_F, abs(dark.F_V(V) - Fd) / abs(Fd))
assert worst_F < 5e-4

# Test: depth integral against the SH wave equation (air on the left,
# silicon on the right); the reference source is a sheet at the surface
E_prof, F_prof = poisson_direct(0.3)


def emitted(source):
    k_air = 4 * np.pi / lam * np.cos(theta)
    ab = np.zeros((3, len(z)), complex)
    ab[0, 1:] = 1 / h**2
    ab[0, 1] = 2 / h**2
    ab[1] = -2 / h**2 + kz2**2
    ab[1, 0] += 2j * k_air / h
    ab[1, -1] += 2j * kz2 / h
    ab[2, :-1] = 1 / h**2
    ab[2, -2] = 2 / h**2
    return solve_banded((1, 1), ab, -source)[0]


sheet = np.zeros(len(z), complex)
sheet[0] = 2 / h
F_wave = emitted(E_prof * np.exp(2j * kz1 * z)) / emitted(sheet)
wave_error = abs(F_wave - F_prof) / abs(F_prof)
assert wave_error < 1e-3

# Test: small-amplitude offset law and height of the minimum, all phases
worst_law = worst_height = 0.0
for deg in range(0, 360, 30):
    a = 2e-5 * np.exp(1j * np.deg2rad(deg))
    _, v, height = find_minimum(dark, a)
    law = -cap * (a * (1 - 1j * K * L_D)).real
    worst_law = max(worst_law, abs(v - law) / (cap * abs(a / f)))
    h_law = ((a * np.conj(f)).imag / abs(a * f)) ** 2
    worst_height = max(worst_height, abs(height - h_law))
assert worst_law < 0.01 and worst_height < 0.01

# Test: full minimum of the example against the direct Poisson road
psi_m, V_m, I_m = find_minimum(dark, a_main)
r = minimize_scalar(lambda v: direct_intensity(v, a_main) / abs(a_main)**2,
                    bounds=(V_m - 0.1, V_m + 0.12), method="bounded",
                    options={"xatol": 1e-6})
V_direct = r.x
assert abs(V_direct - V_m) < 1e-3 and abs(r.fun - I_m) < 1e-3
assert abs(V_m) > 0.02                       # clearly not flat band

# Test: exceptional phase makes flat band stationary, generic phase does not
e_q = 1j * np.conj(1 - 1j * K * L_D)
e_q /= abs(e_q)
g = 1j * K * L_D * f * (N_A - n_dark) / (N_A + n_dark) \
    / (6 * kT * (2 - 1j * K * L_D))
if (np.conj(e_q) * g).real > 0:
    e_q = -e_q


def slope(a, d=1e-3):
    return (direct_intensity(d, a) - direct_intensity(-d, a)) / (2 * d)


slope_generic, slope_special = slope(a_main), slope(0.05 * e_q)
assert abs(slope_special) < 0.01 * abs(slope_generic)
d = 1e-3
g_num = (dark.F_psi(d) + dark.F_psi(-d)) / (2 * d**2)
assert abs(g_num - g) < 0.01 * abs(g)

# Test: flat band turns from minimum to maximum at the critical amplitude
a_crit = -abs(f)**2 / (2 * (np.conj(e_q) * g).real)


def bend(a, d=5e-3):
    return (direct_intensity(d, a) + direct_intensity(-d, a)
            - 2 * direct_intensity(0.0, a)) / d**2


bend_low, bend_high = bend(0.5 * a_crit * e_q), bend(1.5 * a_crit * e_q)
assert bend_low > 0 > bend_high
V_high = find_minimum(dark, 1.5 * a_crit * e_q)[1]

# Test: can flat band be extracted from the intensity curve when the doping,
# the gate capacitance and K are known?
bias = np.linspace(-0.4, 0.6, 81)


def singular_ratio(F_of_V):
    def curve(q):
        amp = 0.05 * (q[1] + 1j * q[2]) + F_of_V(bias - q[3])
        return np.exp(q[0]) * abs(amp) ** 2 / 0.05**2
    q0 = np.array([0, a_main.real / 0.05, a_main.imag / 0.05, 0.0])
    cols = []
    for i in range(4):
        dq = np.zeros(4)
        dq[i] = 1e-4
        c = curve(q0 + dq) - curve(q0 - dq)
        cols.append(c / np.linalg.norm(c))
    s = np.linalg.svd(np.array(cols).T, compute_uv=False)
    return s[-1] / s[0]


rank_lin = singular_ratio(lambda v: f * v / cap)
rank_full = singular_ratio(dark.F_V)
assert rank_lin < 1e-8 and rank_full > 1e-4

# Azimuth dependence of the minimum
V_az0 = find_minimum(dark, a_main + a_four)[1]
V_az45 = find_minimum(dark, a_main - a_four)[1]
assert abs(V_az0 - V_az45) > 5e-3

# ---------- sizes of neglected effects ----------
E_m = surface_field(psi_m, N_A, n_dark, kT)
V_ox = V_m - psi_m
F_m = dark.F_psi(psi_m)
photon = sc.h * sc.c / (lam * 1e-9)
refl = abs((n1 - 1) / (n1 + 1)) ** 2
spot_cm, diff = 50e-4, 18.0                  # spot radius cm, cm2/s (rough)
light = []
for power in (1e-5, 1e-3):
    dn = power * (1 - refl) / photon / (np.pi * spot_cm * diff)  # cm^-3
    lit = response(N_A + dn * 1e-21, dn * 1e-21, kT, 0.25)
    light.append((power, dn, find_minimum(lit, a_main)[1]))
T_hot = 358.0
hot = response(N_A, (1e12 * 1e-21)**2 / N_A, sc.k * T_hot / sc.e, 0.6)
V_hot = find_minimum(hot, a_main)[1]
trap_shift = 1e12 * 1e-14 * psi_m / c_ox     # 1e12 traps per cm2 eV
kap = [np.sqrt(2 * m * sc.m_e * b * sc.e) / sc.hbar * 1e-9
       for m, b in ((0.4, 4.5), (0.2, 3.0))]  # rough hole masses, barriers
expo = 2 * (kap[0] * t_il + kap[1] * t_hk)
J_tun = sc.e * 1e17 * 2.5e6 * np.exp(-expo)  # A/cm2, rough supply

# ---------- output ----------
deg = lambda c: np.degrees(np.angle(c))
print(f"Layers: SiO2 {t_il} nm (k {k_il}), HfO2 {t_hk} nm (k {k_hk})")
print(f"Acceptors {N_A*1e21:.1e} cm^-3, T {T:.0f} K, Si permittivity {k_si}")
print(f"Pump {lam:.0f} nm, angle {np.degrees(theta):.0f} deg")
print(f"Si index at pump {n1:.4f}, at SH {n2:.3f}")
print(f"Equivalent oxide thickness {eot:.3f} nm")
print(f"C_ox {c_ox*sc.e*1e20:.3f} uF/cm2" if False else
      f"C_ox {c_ox*sc.e*1e14*1e6:.3f} uF/cm2")
print(f"K {K.real:.4f} + {K.imag:.5f} i 1/nm; 1/|K| {1/abs(K):.2f} nm")
print(f"Debye length {L_D:.2f} nm; 1 + C_s/C_ox {cap:.4f}")
print(f"K L_D {(K*L_D).real:.4f} + {(K*L_D).imag:.4f} i")
print(f"f: modulus {abs(f):.4f}, phase {deg(f):.2f} deg")
print(f"g: modulus {abs(g):.3f} 1/V, phase {deg(g):.2f} deg")
print(f"a: modulus {abs(a_main):.3f} V, phase {deg(a_main)%360:.1f} deg")
V_law = -cap * (a_main * (1 - 1j * K * L_D)).real
print(f"Offset, small-amplitude law {V_law:.4f} V")
print(f"Offset, full minimum {V_m:.4f} V (direct road {V_direct:.4f} V)")
print(f"At minimum: psi_s {psi_m:.4f} V, dielectric drop {V_ox:.4f} V")
print(f"At minimum: silicon surface field {E_m*10:.4f} MV/cm")
print(f"At minimum: F modulus {abs(F_m):.4f} V, phase {deg(F_m):.2f} deg")
print(f"Intensity at minimum / at flat band {I_m:.4f}")
for v in (-0.4, -0.2, 0.0, 0.1, 0.2, 0.3, 0.4, 0.6):
    rel = abs(a_main + dark.F_V(v))**2 / abs(a_main)**2
    print(f"  bias from flat band {v:+.1f} V: relative intensity {rel:.4f}")
print(f"False charge if misread {c_ox*V_m*1e14:.3e} cm^-2")
print(f"  the same {c_ox*V_m*sc.e*1e14*1e6:.4f} uC/cm2")
print(f"cos(4 phi) part of a {a_four:.3f} V")
print(f"Minimum at azimuth 0 deg {V_az0:.4f} V, 45 deg {V_az45:.4f} V")
print(f"Exceptional phase of a {deg(e_q):.2f} deg (unfavourable sign)")
print(f"Slope at flat band: example {slope_generic:.3e} V")
print(f"Slope at flat band: exceptional phase {slope_special:.1e} V")
print(f"Critical amplitude {a_crit:.4f} V")
print(f"Curvature at 0.5 and 1.5 critical {bend_low:.4f}, {bend_high:.4f}")
print(f"Minimum at 1.5 critical amplitude {V_high:.4f} V")
print(f"Singular-value ratio: linear {rank_lin:.1e}, full {rank_full:.1e}")
print(f"Relative error of F, two roads {worst_F:.1e}")
print(f"Relative error of depth integral, wave equation {wave_error:.1e}")
print(f"Small-amplitude law, worst scaled error {worst_law:.1e}")
print(f"Photocarriers: spot radius {spot_cm*1e4:.0f} um, D {diff:.0f} cm2/s")
for power, dn, v in light:
    print(f"  {power*1e3:.2f} mW: {dn:.2e} cm^-3, minimum {v:.4f} V")
print(f"Minimum at {T_hot:.0f} K {V_hot:.4f} V")
print(f"Trap stretch-out for 1e12 /(cm2 eV) {trap_shift:.4f} V")
print(f"Dielectric SH (ratio 0.01 including optical-field factors) / F {0.01*V_ox/abs(F_m):.1e}")
print(f"SiO2 field {E_m*k_si/k_il*10:.3f} MV/cm (breakdown roughly 10)")
print(f"Direct hole tunnelling, rough {J_tun:.0e} A/cm2")
print(f"Bulk holes / band density 2.7e19 cm^-3: {N_A*1e21/2.7e19:.4f}")
print("OK")
```

Running it gives:

```
Layers: SiO2 0.8 nm (k 3.9), HfO2 4.0 nm (k 20.0)
Acceptors 1.0e+17 cm^-3, T 300 K, Si permittivity 11.7
Pump 800 nm, angle 45 deg
Si index at pump 3.6900+0.0065j, at SH 5.570+0.387j
Equivalent oxide thickness 1.580 nm
C_ox 2.186 uF/cm2
K 0.1437 + 0.00623 i 1/nm; 1/|K| 6.95 nm
Debye length 12.93 nm; 1 + C_s/C_ox 1.3666
K L_D 1.8576 + 0.0806 i
f: modulus 0.4653, phase 59.81 deg
g: modulus 2.000 1/V, phase -165.94 deg
a: modulus 0.050 V, phase 210.0 deg
Offset, small-amplitude law 0.1274 V
Offset, full minimum 0.1031 V (direct road 0.1031 V)
At minimum: psi_s 0.0830 V, dielectric drop 0.0201 V
At minimum: silicon surface field 0.0424 MV/cm
At minimum: F modulus 0.0298 V, phase 71.98 deg
Intensity at minimum / at flat band 0.4691
  bias from flat band -0.4 V: relative intensity 9.0916
  bias from flat band -0.2 V: relative intensity 5.1065
  bias from flat band +0.0 V: relative intensity 1.0000
  bias from flat band +0.1 V: relative intensity 0.4694
  bias from flat band +0.2 V: relative intensity 0.6402
  bias from flat band +0.3 V: relative intensity 0.8997
  bias from flat band +0.4 V: relative intensity 1.1892
  bias from flat band +0.6 V: relative intensity 1.9621
False charge if misread 1.407e+12 cm^-2
  the same 0.2254 uC/cm2
cos(4 phi) part of a 0.015 V
Minimum at azimuth 0 deg 0.0982 V, 45 deg 0.1070 V
Exceptional phase of a -30.19 deg (unfavourable sign)
Slope at flat band: example -2.954e-02 V
Slope at flat band: exceptional phase 7.6e-09 V
Critical amplitude 0.0756 V
Curvature at 0.5 and 1.5 critical 0.1159, -0.1159
Minimum at 1.5 critical amplitude 0.2618 V
Singular-value ratio: linear 8.2e-13, full 7.2e-02
Relative error of F, two roads 7.3e-05
Relative error of depth integral, wave equation 6.3e-07
Small-amplitude law, worst scaled error 1.6e-04
Photocarriers: spot radius 50 um, D 18 cm2/s
  0.01 mW: 9.56e+13 cm^-3, minimum 0.1040 V
  1.00 mW: 9.56e+15 cm^-3, minimum 0.1605 V
Minimum at 358 K 0.1096 V
Trap stretch-out for 1e12 /(cm2 eV) 0.0061 V
Dielectric SH (ratio 0.01 including optical-field factors) / F 6.7e-03
SiO2 field 0.127 MV/cm (breakdown roughly 10)
Direct hole tunnelling, rough 1e-14 A/cm2
Bulk holes / band density 2.7e19 cm^-3: 0.0037
OK
```
